# Why oxygen electron affinities drop out of hafnia polymorph ordering

**Q.** I have formation energies for two forms of hafnia, and I turn them into lattice energies with a Born-Haber cycle. The cycle needs the energy of two electron attachments to oxygen, and I do not trust the second one. Can I still say which form is lower?

**A.** Yes, if both forms have the same composition and both cycles use the same gas ions and the same ion energies. The attachment energies then cancel in the difference.

Take all energies per formula unit HfO₂, with the nuclei at rest and no pressure, and count a cost as positive. Let $S$ be the energy to turn solid hafnium into gas atoms, $I$ the energy to remove four electrons from a hafnium atom, and $D$ the energy to split one O₂ molecule. Let $\varepsilon_1$ and $\varepsilon_2$ be the costs of the first and second attachment to oxygen. They are minus the corresponding electron affinities. One oxide ion costs $\varepsilon=\varepsilon_1+\varepsilon_2$.

The lattice energy $U(p)$ of polymorph $p$ is the energy change when one Hf⁴⁺ and two O²⁻, initially far apart, condense into that crystal. It is negative. The formation energy $H(p)$ belongs to the reaction Hf(solid) + O₂ → HfO₂($p$). Energy depends on the initial and final states and not on the route, so

$$H(p)=S+I+D+2\varepsilon+U(p).$$

One O₂ supplies both oxygens, hence one $D$ and two $\varepsilon$. Solving for the lattice energy gives

$$U(p)=H(p)-(S+I+D+2\varepsilon).$$

The bracket has no label $p$. For a second polymorph $q$,

$$U(p)-U(q)=H(p)-H(q).$$

An error $\delta$ in $\varepsilon$ moves each lattice energy by $-2\delta$ and their difference by zero.

**Q.** That looks like bookkeeping. Is there a physical reason?

**A.** Changing one polymorph into another never requires a free ion. Suppose first that the two forms share a cell and differ only in where the oxygens sit. Let the oxygens move from their places in form $q$ to their places in form $p$. The energy change is minus the work done by the forces on them. If the cell or the hafnium positions differ too, the work of changing them is counted in the same way. All of this work depends on the crystal along the path, not on what a lone O²⁻ would cost in vacuum. The cycle takes a detour through the gas and must pay back on the return whatever it paid on the way out.

The same follows from writing $q\to p$ as a combination of the cycle's steps. The combination is unique, because the steps are independent reactions. It contains condensation into $q$ with coefficient $-1$ and condensation into $p$ with coefficient $+1$. Solving the balance equations for all species gives zero, to numerical rounding, for sublimation, ionization, dissociation and both attachments. Formation of either polymorph from the elements contains each attachment twice.

This also shows what the cycle can contribute. If both formation energies are known, their difference already gives the order, and the lattice energies add no information about it.

**Q.** Why is the second attachment so troublesome in the first place?

**A.** A free O²⁻ is not bound: it can lower its energy by releasing an electron. Its energy as a compact ion is therefore not that of a stable ground state, and a value for it carries a convention or an extrapolation.

A Hartree-Fock calculation of the free ions shows the difficulty. The energy of O²⁻ in the compact closed-shell 2p⁶ configuration, above O⁻ in 2p⁵, is 14.7 eV in the cc-pVDZ basis and 9.3 eV in aug-cc-pVDZ. It falls to 8.0 eV after two more sets of diffuse s and p functions are added. The more room the basis offers far from the nucleus, the lower the doubly charged ion lies; a third diffuse set brings it to about 7.6 eV. With the two added sets the 2p⁶ solution is no longer the lowest closed-shell one: moving two electrons from 2p into a diffuse s orbital gives about 5.9 eV, which is the ion beginning to shed its charge. At this level even O⁻ is unbound, lying about 0.5 eV above the neutral atom. These numbers omit electron correlation and have not converged with basis, so none of them is an affinity to be put in the cycle.

For polymorph ordering, a convention is sufficient. Any common value of $\varepsilon$ gives the same difference of lattice energies.

**Q.** Show me numbers. Do you have a crystal in which both sides can be computed?

**A.** A simple model will do. It has rigid ions of charge $+4$ and $-2$, and a repulsion $B e^{-r/\rho}$ between each hafnium and its eight nearest oxygens. There is no other repulsion. The cubic form has the fluorite structure with cell edge $a=5.1$ Å, so the bond length is $R=\sqrt3\,a/4=2.208$ Å. I choose $\rho=0.38$ Å.

In atomic units the Coulomb energy of the cubic form is $-\alpha/R$, with $\alpha=20.155$ from an Ewald sum. This is $-131.422$ eV, and a direct sum over neutral cells gives the same value to the digits shown. The total is

$$U_c(R)=-\frac{\alpha}{R}+8B e^{-R/\rho}.$$

The chosen cell must be an energy minimum under uniform scaling, so

$$\frac{dU_c}{dR}=\frac{\alpha}{R^2}-\frac{8B}{\rho}e^{-R/\rho}=0
\quad\Rightarrow\quad B=\frac{\alpha\rho}{8R^2}e^{R/\rho}.$$

Inserting this, the repulsion is $8Be^{-R/\rho}=\alpha\rho/R^2$, and

$$U_c=-\frac{\alpha}{R}\left(1-\frac{\rho}{R}\right)
=-131.422\left(1-\frac{0.38}{2.2084}\right)\text{ eV}=-108.81\text{ eV}.$$

For the tetragonal form, neighbouring columns of oxygen move by $+u$ and $-u$ along $z$. The hafnium ions stay in place by symmetry. I first keep the cell cubic, so that only the oxygen positions differ. Along this one displacement the lowest energy is at $u=0.343$ Å, where each hafnium has four bonds of 2.03 Å and four of 2.42 Å. Other ion displacements, not allowed here, would lower the model's energy further. The tetragonal form is thus a constrained state chosen for comparison, and "minimum" below means a minimum along $u$. The splitting is

$$\Delta\equiv U_t-U_c=-0.0815\text{ eV},$$

with the tetragonal form lower.

The force route gives an independent value. There are two oxygens per formula unit, each feeling a force $F(u')$ along its own displacement, so $\Delta=-2\int_0^{u}F(u')\,du'$. With forces summed directly over a finite block of neutral cells, the integral is $-0.0814$ eV. The two values differ by about 0.0001 eV, and no ion was taken out of the crystal.

**Q.** Now put in the doubtful oxide energy.

**A.** I take rough round values: $S=6$, $I=78$, $D=5$, $\varepsilon_1=-1.5$ and $\varepsilon_2=8.5$ eV. Then $\varepsilon=7$ eV and the ion-formation sum is

$$6+78+5+2\times7=103\text{ eV}.$$

The model's formation energies are $-108.8075+103=-5.8075$ eV for the cubic form and $-108.8890+103=-5.8890$ eV for the tetragonal one. Treat these two numbers as the known data, and suppose that somebody else uses an oxide energy shifted by $\delta$:

- For $\delta=-0.5$ eV, the lattice energies are $U_c=-107.8075$ and $U_t=-107.8890$ eV.
- For $\delta=0$, they are $-108.8075$ and $-108.8890$ eV.
- For $\delta=+0.5$ eV, they are $-109.8075$ and $-109.8890$ eV.

Each lattice energy changes by 2 eV across the list, about 25 times the splitting. The difference stays at $-0.0815$ eV. The extra digits are kept to make the cancellation visible; they do not measure the model's accuracy.

**Q.** If I quote each lattice energy with an error of 1 eV, the usual rule gives the difference an error of 1.4 eV. Why is that wrong here?

**A.** That rule, $\sqrt{1^2+1^2}$, is for independent errors. Here both errors are the same quantity, $-2\delta$. If $\sigma$ is the standard deviation of this common error, the variance of the difference is

$$\sigma^2+\sigma^2-2\,\mathrm{cov}=2\sigma^2-2\sigma^2=0,$$

because the covariance of a quantity with itself is its variance.

Errors in the measured formation energies are another matter. They remain in $H(p)-H(q)$ unless they too are shared. One percent of the model's 5.8 eV is 0.058 eV, a large part of the splitting, and the measured formation energy of hafnia is roughly twice as large, so the formation energies deserve the attention that the affinity does not need.

The common error also stops being common if the two lattice energies come from tables with different oxide energies. A mismatch of 0.5 eV per oxide ion then leaves a false difference of $2\times0.5=1.0$ eV, enough to reverse the order in this example.

**Q.** My films lack some oxygen. Does the cancellation survive?

**A.** Not between lattice energies of different composition. Let $v$ denote HfO$_{2-x}$, and build it from one Hf⁴⁺, $2-x$ oxide ions and $2x$ electrons, the number needed for neutrality. Let the free electrons at rest have zero energy. Only $(2-x)/2$ molecules of O₂ are used, so

$$H(v)=S+I+\left(1-\frac{x}{2}\right)D+(2-x)\varepsilon+U(v).$$

Subtract the cycle for the stoichiometric cubic form:

$$H(v)-H(c)=-\frac{x}{2}D-x\varepsilon+U(v)-U(c).$$

Solving for the lattice energies gives

$$U(v)-U(c)=H(v)-H(c)+\frac{x}{2}D+x\varepsilon.$$

For $x=0.05$, an error of 0.5 eV in $\varepsilon$ leaves $0.05\times0.5=0.025$ eV, about 30% of the model splitting. In the limit $x\to0$ it vanishes. Two polymorphs with the same $x$ and the same reference ions and electrons again have equal ion terms.

The reaction energy of losing oxygen, $H(v)-H(c)$, does not itself depend on a tabulated affinity. The trouble comes from using the lattice-energy difference in its place.

**Q.** I usually take lattice energies from an interatomic potential. Then no affinity appears at all, so I should be safe.

**A.** You are safe if the potential's parameters were fixed without the affinity. If they were fitted to a Born-Haber lattice energy, the affinity has entered through the fit.

Suppose the cubic bond length $R$ is known and $\rho$ is chosen to reproduce the cycle value of $U_c$. From $U_c=-(\alpha/R)(1-\rho/R)$,

$$\rho=R\left(1+\frac{U_cR}{\alpha}\right),\qquad \frac{d\rho}{dU_c}=\frac{R^2}{\alpha}.$$

The strength $B$ is readjusted to keep the cubic cell in equilibrium. A larger $\varepsilon$ makes $U_c$ more negative and therefore reduces $\rho$. For $\delta=+0.5$ eV, $U_c=-109.81$ eV and

$$\rho=2.208\left(1-\frac{109.81}{131.42}\right)\text{ Å}=0.363\text{ Å}.$$

The repulsion has become steeper, and that changes the cost of unequal bonds. After the oxygen positions are minimized again, the predicted splitting is $-0.003$ eV. For $\delta=-0.5$ eV it is $-0.261$ eV. The original fit gave $-0.081$ eV. The cycle difference did not move; the prediction of the fitted potential did.

**Q.** Can you derive how strongly the splitting responds to the fit?

**A.** Write $y_i=(r_i-R)/\rho$ for the eight bonds of the tetragonal form, and let $\langle\ \rangle$ be the average over them. With the equilibrium value of $B$, one bond contributes

$$Be^{-r_i/\rho}=\frac{\alpha\rho}{8R^2}e^{-y_i}.$$

Summing eight bonds and subtracting the cubic repulsion $\alpha\rho/R^2$ gives

$$\Delta(u,\rho)=\Delta_C(u)+\frac{\alpha\rho}{R^2}\left(\langle e^{-y}\rangle-1\right),$$

where $\Delta_C$ is the change in Coulomb energy. It does not depend on $\rho$ at fixed $u$. At the minimum $\partial\Delta/\partial u=0$, so a small change of $u$ adds nothing to first order. The derivative with respect to $\rho$ may be taken at fixed bond lengths:

$$\frac{d}{d\rho}\left[\rho e^{-(r-R)/\rho}\right]=e^{-y}+\rho e^{-y}\frac{r-R}{\rho^2}=(1+y)e^{-y}.$$

Therefore

$$\frac{d\Delta}{d\rho}=\frac{\alpha}{R^2}\left[\langle(1+y)e^{-y}\rangle-1\right].$$

Now use $d\rho/dU_c=R^2/\alpha$ and $dU_c/d\varepsilon=-2$:

$$\frac{d\Delta}{d\varepsilon}=2\left[1-\langle(1+y)e^{-y}\rangle\right].$$

The function $(1+y)e^{-y}$ has derivative $-ye^{-y}$, so its maximum is 1, at $y=0$. The sensitivity is thus never negative: a larger oxide energy weakens the tetragonal preference in this fitted model. At our minimum the formula gives 0.262 eV per eV. Refitting and minimizing again at shifts of $\pm0.01$ eV gives the same value to three digits.

If the two forms had eight equal bonds of length $R$, the sensitivity would vanish. For small distortions, $(1+y)e^{-y}\approx1-y^2/2$, so it is approximately $\langle y^2\rangle$. The affinity re-enters because the two forms test the fitted repulsion at different distances.

**Q.** At 0.262 eV per eV, a shift of 0.31 eV should erase the splitting. Yet at 0.5 eV you still had a little left.

**A.** The linear estimate fails because $u$ shrinks, and the sensitivity shrinks with it. Expand about the cubic form. Since $a/2=2R/\sqrt3$, the two bond lengths satisfy

$$r_\pm^2=R^2\pm\frac{2Ru}{\sqrt3}+u^2,$$

and the square root to second order is

$$r_\pm=R\pm\frac{u}{\sqrt3}+\frac{u^2}{2R}-\frac{u^2}{6R}
=R\pm\frac{u}{\sqrt3}+\frac{u^2}{3R}.$$

Half the bonds take each sign, so $\langle y\rangle=u^2/(3R\rho)$ and $\langle y^2\rangle=u^2/(3\rho^2)$. Using $\langle e^{-y}\rangle-1\approx-\langle y\rangle+\langle y^2\rangle/2$, the repulsive part of $\Delta$ becomes

$$\frac{\alpha\rho}{R^2}\left(\frac{u^2}{6\rho^2}-\frac{u^2}{3R\rho}\right)
=\frac{\alpha}{6R^2}\left(\frac1\rho-\frac2R\right)u^2.$$

Let $K$ be the curvature per oxygen. Two oxygens contribute $2\times Ku^2/2=Ku^2$, hence

$$K=K_C+\frac{\alpha}{6R^2}\left(\frac1\rho-\frac2R\right).$$

The lattice sum gives $K_C=-18.60$ eV/Å², and the repulsion gives $+17.12$ eV/Å². Their sum is $-1.48$ eV/Å², so the cubic form is unstable against this displacement. The splitting rests on a near balance of two large terms, which is why a modest change of $\rho$ matters.

Setting $K=0$ gives $\rho_c=0.3597$ Å. Minimizations 0.005 Å above and below this value find a tetragonal well above it and none below. Since $dU_c/d\rho=\alpha/R^2=131.42/2.208=59.5$ eV/Å, the required oxide shift is

$$\delta_c=\frac{59.5\,(0.3800-0.3597)}{2}\text{ eV}\approx0.60\text{ eV}.$$

Near this point write $\Delta=Ku^2+Qu^4$ with $Q>0$. The minimum has $u^2=-K/(2Q)$ and $\Delta=-K^2/(4Q)$. If $Q$ is nearly constant and $K$ nearly linear in the shift, $\Delta$ scales as $(\delta_c-\delta)^2$. This estimate gives $-0.0815(0.105/0.605)^2\approx-0.002$ eV at $\delta=+0.5$ eV, close to the computed $-0.003$ eV. At $\delta_c$ the minimum along $u$ reaches the cubic position $u=0$, and beyond it no separate tetragonal minimum remains on this path; the order is lost rather than reversed.

**Q.** An oxide ion in a crystal is not a free ion. Does its change of shape cancel too?

**A.** No. Let $W(p)$ be the energy to turn the reference gas ion into the oxide ion as it exists in crystal $p$. For equivalent oxygens,

$$U(p)=U_{\text{int}}(p)+2W(p),$$

where $U_{\text{int}}$ is the interaction of the ions in their crystal states. The difference $U(p)-U(q)$ retains $2[W(p)-W(q)]$. Raising the reference energy by $\delta$ lowers both $W$ values by $\delta$, so the reference cancels, but the response to two different surroundings does not.

In the model, the tetragonal oxygens sit in a nonzero electric field. A rough polarizability of 2 Å³, with coupling between the induced dipoles neglected, would lower the tetragonal energy by about 0.97 eV. That is some twelve times the rigid-ion splitting, and the neglected coupling is not small: letting point dipoles on the oxygens polarize each other at the same geometry raises the gain to about 2.2 eV. It is a warning about the model, not a corrected prediction.

**Q.** How close is this to hafnia in a memory capacitor?

**A.** The cell edge and the fully ionic charges are a rough sketch of hafnia, and neither the splitting nor the model's formation energies should be used as material data. The example omits the monoclinic form, stable in the bulk under ordinary conditions, and the polar orthorhombic form associated with ferroelectric films. Releasing the model's cell lowers the tetragonal energy by another 0.116 eV and gives $c/a=5.522/5.084=1.09$, a much larger elongation than the few percent of real tetragonal hafnia.

Devices also break the assumption of a large, cold crystal without applied field. At 800 K, roughly an anneal temperature, $k_BT=0.069$ eV, so an entropy difference of one $k_B$ per formula unit would shift the free-energy difference by that amount. A round grain of diameter $d$ has the surface-to-volume ratio $6/d$, and one formula unit fills $a^3/4=33.2$ Å³. For $d=10$ nm and a rough surface-energy difference of 0.3 J/m², the shift is 0.037 eV per formula unit. A polar competitor with 20 μC/cm² along a field of 2 MV/cm gains about 0.008 eV, again with rough inputs. These effects can change which phase forms. At fixed composition, none of them brings back the energy of a free oxide ion. The full set of values is in the numerical output below.

## Calculated quantities

```
INPUT: cubic cell edge (angstrom) 5.1
INPUT: repulsion range rho (angstrom) 0.38
INPUT: sublimation, ionization, O2 dissociation (eV) 6.0 78.0 5.0
INPUT: first, second electron attachment (eV) -1.5 8.5
Attachment coefficients, formation: [2. 2.]
Largest ion-step coefficient, cubic->tetragonal: 2.3e-16
Oxygen deficiency x: 0.05
Attachment coefficient, oxygen-poor: -0.050
Its error for 0.5 eV oxide shift (eV): 0.025
HF O(2-) above O(-), cc-pVDZ (eV): 14.70
HF O(2-) above O(-), aug-cc-pVDZ (eV): 9.30
HF O(2-) above O(-), aug + 2 diffuse s,p sets (eV): 7.99
Hf-O distance R (angstrom): 2.2084
Coulomb constant alpha (atomic units): 20.1551
Cubic Coulomb energy, Ewald (eV): -131.422
Cubic Coulomb energy, direct (eV): -131.422
Repulsion strength B (eV): 944.5
Ion-formation sum (eV): 103.00
Formation energy, cubic (eV): -5.8075
Formation energy, tetragonal (eV): -5.8890
Oxygen displacement u (angstrom): 0.3430
Short, long Hf-O bond (angstrom): 2.0297 2.4226
Splitting tetragonal-cubic, Ewald (eV): -0.08146
Splitting from work of forces (eV): -0.08136
Oxide shift -0.5 eV: U_cubic -107.8075, U_tetra -107.8890 eV
   cycle difference -0.08146, refitted model -0.26082 eV
Oxide shift +0.0 eV: U_cubic -108.8075, U_tetra -108.8890 eV
   cycle difference -0.08146, refitted model -0.08146 eV
Oxide shift +0.5 eV: U_cubic -109.8075, U_tetra -109.8890 eV
   cycle difference -0.08146, refitted model -0.00260 eV
Mixed tables, 0.5 eV oxide mismatch: error (eV) 1.00
Refit sensitivity, formula (eV per eV): 0.2622
Refit sensitivity, numerical (eV per eV): 0.2622
Curvature K per O, Coulomb (eV/angstrom^2): -18.595
Curvature K per O, repulsion (eV/angstrom^2): 17.119
Critical rho (angstrom): 0.3597
Oxide shift removing the well (eV per ion): 0.605
NEGLECTED: cell relaxation energy (eV): -0.1159
   relaxed a, c, u (angstrom): 5.084 5.522 0.563
NEGLECTED: oxide polarizability (angstrom^3, rough): 2.0
   uncoupled polarization gain (eV): 0.967
NEGLECTED: kT at 300 K, 800 K (eV): 0.0259 0.0689
NEGLECTED: grain (nm), surface gap (J/m2), rough: 10.0 0.3
   surface energy difference (eV): 0.0373
NEGLECTED: P (uC/cm2), field (MV/cm), rough: 20.0 2.0
   field energy of a polar competitor (eV): 0.0083
```
